**Finite-element DVR with Poisson-based Coulomb integrals: hydrogenic ions and the zinc atom**

The program builds a radial basis of order p on Gauss-Lobatto nodes r_i with weights w_i, joined by bridge functions, in a box of radius R. Local potentials are diagonal, and the Coulomb integrals of multipole order k reduce to a two-index kernel obtained from Poisson's equation. It asserts the rank-one overlap defect, the exact kinetic matrix including a bridge, and the equality of the k = 0 kernel with 1/r_> except for two nodes inside one element. Four Slater integrals are asserted against separate quadrature, to a relative 1e-9. Further assertions cover the h^(2p) law for p = 3, the fast convergence in p, and the roughly p^(-2) error of a directly sampled kernel. For zinc, the virial ratio, a larger box and a Gaussian-basis Hartree-Fock calculation are asserted as well. The output gives a nonrelativistic Hartree-Fock energy of -1777.8481 Eh, with an error near 5e-8 Eh at p = 10 relative to p = 20. It also shows that a loosely converged calculation can have an accurate total energy and a much less accurate kinetic energy.

## Numerical verification

```python
"""Finite-element DVR for radial atomic problems.

Result under test: Lagrange functions on Gauss-Lobatto points, joined by
bridge functions, give exact kinetic matrices, diagonal local potentials and
two-index Coulomb integrals
  R^k_ij = (2k+1) inv(A^k)_ij / (r_i r_j sqrt(w_i w_j)) + (r_i r_j)^k/R^(2k+1),
  A^k_ij = int chi_i' chi_j' dr + delta_ij k(k+1)/r_i^2,
and energies converge exponentially in the element order p.
Symbols: r_i nodes, w_i weights (bridge weights are summed), R box radius,
Z nuclear charge, l and k angular momentum and multipole order.
Hartree units inside the algorithm: lengths in a0, energies in Eh.
"""
import numpy as np
from numpy.polynomial import Legendre, Polynomial
from numpy.polynomial.legendre import leggauss
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import gamma, gammainc
from pyscf import gto, scf


def lobatto(p):
    """Nodes, weights and derivative matrix d[i, j] = L_j'(x_i) on [-1, 1]."""
    leg = Legendre.basis(p)
    d1, d2 = leg.deriv(), leg.deriv(2)
    inner = np.sort(np.real(d1.roots()))
    inner = inner - d1(inner) / d2(inner)
    x = np.concatenate(([-1.0], inner, [1.0]))
    values = leg(x)
    weights = 2.0 / (p * (p + 1) * values**2)
    gap = x[:, None] - x[None, :] + np.eye(p + 1)
    d = values[:, None] / values[None, :] / gap
    np.fill_diagonal(d, 0.0)
    np.fill_diagonal(d, -d.sum(axis=1))
    return x, weights, d


def build(edges, p):
    """Nodes, weights and stiffness int chi_i' chi_j' dr, end points dropped."""
    x, wx, d = lobatto(p)
    reference = d.T @ (wx[:, None] * d)
    size = (len(edges) - 1) * p + 1
    r, w, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for e in range(len(edges) - 1):
        h = edges[e + 1] - edges[e]
        part = slice(e * p, e * p + p + 1)
        r[part] = edges[e] + 0.5 * h * (x + 1.0)
        w[part] += 0.5 * h * wx
        stiff[part, part] += 2.0 / h * reference
    r, w, stiff = r[1:-1], w[1:-1], stiff[1:-1, 1:-1]
    return r, w, stiff / np.sqrt(np.outer(w, w))


def poisson_kernel(r, w, stiff, k, box):
    a = stiff + np.diag(k * (k + 1) / r**2)
    scale = 1.0 / np.sqrt(np.diag(a))     # scales a to unit diagonal
    inverse = np.linalg.inv(a * np.outer(scale, scale))
    inverse = inverse * np.outer(scale, scale)
    q = r * np.sqrt(w)
    return ((2 * k + 1) * inverse / np.outer(q, q)
            + np.outer(r**k, r**k) / box**(2 * k + 1))


def three_j_squared(l, k, m):
    """(l k m; 0 0 0)^2 as half the integral of three Legendre polynomials."""
    x, wx = leggauss(10)
    return 0.5 * np.sum(wx * Legendre.basis(l)(x) * Legendre.basis(k)(x)
                        * Legendre.basis(m)(x))


def hartree_fock(charge, shells, edges, p, target=1e-10):
    """Closed-shell atom; shells[l] is the number of filled shells of each l.

    Returns total energy, kinetic energy, orbital energies and the residual.
    The loop ends at the target residual, or keeps its best iterate when
    rounding stops it earlier; a residual above 1e-8 is then an error.
    """
    r, w, stiff = build(edges, p)
    ls = range(len(shells))
    kernels = [poisson_kernel(r, w, stiff, k, edges[-1])
               for k in range(2 * len(shells) - 1)]
    kinetic = [0.5 * stiff + np.diag(l * (l + 1) / (2 * r**2)) for l in ls]
    core = [kinetic[l] - np.diag(charge / r) for l in ls]
    mixing = {(l, m): sum((2 * m + 1) * three_j_squared(l, k, m) * kernels[k]
                          for k in range(abs(l - m), l + m + 1, 2))
              for l in ls for m in ls}
    # screened nuclear charge for the starting orbitals only
    screened = 1 + (charge - 1) / (2.5 * np.expm1(r / 0.6) + 1)
    repulsion = [np.diag((charge - screened) / r) for l in ls]
    old_potentials, old_errors = [], []
    best_state = None
    for _ in range(50):
        levels, dens = [], []
        for l in ls:
            energy_l, vec = eigh(core[l] + repulsion[l])
            occupied = vec[:, :shells[l]]
            levels.append(energy_l[:shells[l]])
            dens.append(occupied @ occupied.T)
        charge_in_cell = sum(2 * (2 * l + 1) * np.diag(dens[l]) for l in ls)
        direct = np.diag(kernels[0] @ charge_in_cell)
        new = [direct - sum(mixing[l, m] * dens[m] for m in ls) for l in ls]
        total = sum((2 * l + 1) * np.sum(dens[l] * (2 * core[l] + new[l]))
                    for l in ls)
        t = sum(2 * (2 * l + 1) * np.sum(dens[l] * kinetic[l]) for l in ls)
        # dens commutes with core + repulsion, so only the change counts
        change = [new[l] - repulsion[l] for l in ls]
        error = np.concatenate(
            [(change[l] @ dens[l] - dens[l] @ change[l]).ravel() for l in ls])
        residual = np.max(np.abs(error))
        if best_state is None or residual < best_state[3]:
            best_state = (total, t, levels, residual)
        if residual < target:
            break
        old_potentials = (old_potentials + [new])[-8:]
        old_errors = (old_errors + [error])[-8:]
        norms = np.array([np.linalg.norm(v) for v in old_errors])
        unit = np.array([v / n for v, n in zip(old_errors, norms)])
        gram = unit @ unit.T + 1e-13 * np.eye(len(norms))
        coef = np.linalg.solve(gram, norms[-1] / norms) / norms
        coef = coef / coef.sum()
        repulsion = [sum(c * u[l] for c, u in zip(coef, old_potentials))
                     for l in ls]
    assert best_state[3] < max(target, 1e-8), best_state[3]
    return best_state


# ---- one element and one bridge, by Gauss-Legendre integration ----
p = 8
x, wx, d = lobatto(p)
xg, wg = leggauss(p + 4)
lagrange = []
for i in range(p + 1):
    poly = Polynomial.fromroots(np.delete(x, i))
    lagrange.append(poly / poly(x[i]))
val = np.array([f(xg) for f in lagrange])
der = np.array([f.deriv()(xg) for f in lagrange])
overlap = (val * wg) @ val.T / np.sqrt(np.outer(wx, wx))
sign = np.sign(Legendre.basis(p)(x))
predicted = np.eye(p + 1) - np.outer(sign, sign) / (2 * p + 1)
overlap_mismatch = np.max(np.abs(overlap - predicted))
assert overlap_mismatch < 1e-10
true_stiff = (der * wg) @ der.T
kinetic_mismatch = np.max(np.abs(d.T @ (wx[:, None] * d) - true_stiff))
assert kinetic_mismatch < 1e-9
_, _, two_stiff = build([0.0, 1.0, 3.0], p)
bridge_weight = 0.5 * wx[-1] + 1.0 * wx[0]
bridge_true = (true_stiff[-1, -1] / 0.5 + true_stiff[0, 0]) / bridge_weight
assert abs(two_stiff[p - 1, p - 1] / bridge_true - 1) < 1e-10
print(f"overlap defect 1/(2p+1), p=8: {1 - overlap[0, 0]:.6f}")
print(f"overlap formula mismatch: {overlap_mismatch:.1e}")
print(f"kinetic matrix mismatch: {kinetic_mismatch:.1e}")

# ---- refinement of elements at fixed order: hydrogen 1s ----
h_errors = []
for count in (60, 120):
    r, w, stiff = build(np.linspace(0, 30, count + 1), 3)
    ground = eigh(0.5 * stiff - np.diag(1 / r), eigvals_only=True)[0]
    h_errors.append(abs(ground + 0.5))
h_order = np.log2(h_errors[0] / h_errors[1])
assert abs(h_order - 6) < 0.5
print(f"H 1s, p=3, h=0.50 a0: error {h_errors[0]:.3e} Eh")
print(f"H 1s, p=3, h=0.25 a0: error {h_errors[1]:.3e} Eh")
print(f"observed power of h (2p = 6): {h_order:.3f}")

# ---- Coulomb kernel and Slater integrals on the zinc grid ----
Z = 30
edges = [0.0, 0.1, 0.3, 0.8, 2.0, 5.0, 12.0, 30.0]
print("element edges (a0):", *edges)
p = 16
r, w, stiff = build(edges, p)
index = np.arange(1, len(r) + 1)
interior = index % p != 0
same = ((index // p)[:, None] == (index // p)[None, :])
same = same & interior[:, None] & interior[None, :]
kernel0 = poisson_kernel(r, w, stiff, 0, edges[-1])
deviation = kernel0 * np.maximum.outer(r, r) - 1
outside = np.max(np.abs(deviation[~same]))
assert outside < 1e-9
assert np.max(np.diag(deviation)[interior]) < -1e-8
print(f"k=0 kernel vs 1/r>, rel., other node pairs: {outside:.1e}")
print("same, both nodes inside one element:",
      f"{np.max(np.abs(deviation[same])):.3e}")


def slater_reference(c, n, a, k):
    """Self-repulsion of density c r^n exp(-a r), ordered double integral."""
    m = k + n + 1

    def integrand(s):
        inner_part = gamma(m) * gammainc(m, a * s) / a**m
        return 2 * c**2 * s**(n - k - 1) * np.exp(-a * s) * inner_part
    return quad(integrand, 0, 90, epsabs=1e-14, epsrel=1e-12, limit=300)[0]


# hydrogenic product densities for unit charge: prefactor, power, decay, k
cases = {"F0(1s,1s)": (4.0, 2, 2.0, 0),
         "G1(1s,2p)": (1 / np.sqrt(6), 3, 1.5, 1),
         "F2(2p,2p)": (1 / 24, 4, 1.0, 2),
         "F4(3d,3d)": (16 / (6561 * 30), 6, 2 / 3, 4)}
print("Slater integrals, Z=30, p=16: value (Eh), rel. error")
for name, (c, n, a, k) in cases.items():
    reference = Z * slater_reference(c, n, a, k)
    cell = w * Z * c * (Z * r)**n * np.exp(-a * Z * r)
    value = cell @ poisson_kernel(r, w, stiff, k, edges[-1]) @ cell
    relative = abs(value / reference - 1)
    assert relative < 1e-9, (name, relative)
    print(f"  {name} {value:.9f} {relative:.1e}")

# ---- convergence in element order ----
shells = [4, 2, 1]
best, kinetic_energy, levels, residual = hartree_fock(Z, shells, edges, 20)
orders = [4, 6, 8, 10, 12, 14]
f0_reference = Z * slater_reference(*cases["F0(1s,1s)"])
table = []
print("absolute errors in Eh; Zn is relative to p=20")
print(" p   N  Z=30 1s   F0 Poisson F0 sampled Zn HF")
for p in orders:
    r, w, stiff = build(edges, p)
    ground = eigh(0.5 * stiff - np.diag(Z / r), eigvals_only=True)[0]
    cell = w * 4 * Z**3 * r**2 * np.exp(-2 * Z * r)
    smooth = cell @ poisson_kernel(r, w, stiff, 0, edges[-1]) @ cell
    sampled = cell @ (1 / np.maximum.outer(r, r)) @ cell
    zinc = hartree_fock(Z, shells, edges, p)[0]
    row = np.abs([ground + Z**2 / 2, smooth - f0_reference,
                  sampled - f0_reference, zinc - best])
    table.append(row)
    print(f"{p:2d} {len(r):3d}  " + "  ".join(f"{v:.2e}" for v in row))
table = np.array(table)


def local_power(column, i, j):
    return (np.log(table[i, column] / table[j, column])
            / np.log(orders[j] / orders[i]))


sampled_power = local_power(2, 2, 5)
assert 1.5 < sampled_power < 2.5
for column in (0, 3):
    assert local_power(column, 2, 3) > local_power(column, 0, 1)
    assert table[3, column] < 1e-5 * table[0, column]
assert table[5, 1] < 1e-6 * table[5, 2]
assert table[5, 3] < 1e-6
print(f"sampled kernel, power of 1/p (8 to 14): {sampled_power:.2f}")
print(f"Zn HF, local power of 1/p (4 to 6): {local_power(3, 0, 1):.1f}")
print(f"Zn HF, local power of 1/p (8 to 10): {local_power(3, 2, 3):.1f}")

# ---- zinc: self-consistency, virial ratio and box radius ----
virial = (best - kinetic_energy) / kinetic_energy
print(f"Zn self-consistency residual, p=20: {residual:.1e} Eh")
print(f"virial ratio V/T + 2: {virial + 2:.1e}")
assert abs(virial + 2) < 1e-7
loose = hartree_fock(Z, shells, edges, 20, target=1e-6)
loose_total, loose_kinetic = loose[0] - best, loose[1] - kinetic_energy
print(f"stopped at residual {loose[3]:.1e} Eh:")
print(f"  total energy off by {loose_total:.1e} Eh")
print(f"  kinetic energy off by {loose_kinetic:.1e} Eh")
assert abs(loose_kinetic) > 10 * abs(loose_total)
wide = hartree_fock(Z, shells, edges + [40.0], 20)[0]
print(f"change for box 30 to 40 a0: {wide - best:.1e} Eh")
assert abs(wide - best) < 1e-6

# ---- zinc: separate calculation with Gaussian functions ----
basis = [[l, [start * 2.3**i, 1.0]]
         for l, count, start in ((0, 22, 0.03), (1, 15, 0.06), (2, 10, 0.12))
         for i in range(count)]
mol = gto.M(atom="Zn 0 0 0", basis={"Zn": basis}, verbose=0)
mean_field = scf.RHF(mol)
mean_field.chkfile = None
mean_field.conv_tol = 1e-8
gaussian = mean_field.kernel()
gaussian_4s = mean_field.mo_energy[14]
print(f"Gaussian-basis HF energy: {gaussian:.6f} Eh")
print(f"Gaussian minus FEDVR: {gaussian - best:.6f} Eh")
print(f"Gaussian-basis 4s energy: {gaussian_4s:.6f} Eh")
assert mean_field.converged
assert 0 < gaussian - best < 0.05
assert abs(gaussian_4s - levels[0][3]) < 1e-3

hartree_ev = (constants.physical_constants["Hartree energy"][0]
              / constants.electron_volt)
bohr = constants.physical_constants["Bohr radius"][0]
print(f"a0 = {bohr:.6e} m, Eh = {hartree_ev:.6f} eV")
print("Zn orbital energies (Eh), p=20:")
for l, letter in enumerate("spd"):
    for i, level in enumerate(levels[l]):
        print(f"  {i + l + 1}{letter} {level:.6f}")
print(f"Zn HF total energy: {best:.6f} Eh")
print(f"Zn HF total energy: {best * hartree_ev:.2f} eV")
print(f"Zn kinetic energy: {kinetic_energy:.6f} Eh")
print("success")
```

Printed output:

```
overlap defect 1/(2p+1), p=8: 0.058824
overlap formula mismatch: 5.0e-15
kinetic matrix mismatch: 1.7e-13
H 1s, p=3, h=0.50 a0: error 2.889e-06 Eh
H 1s, p=3, h=0.25 a0: error 4.729e-08 Eh
observed power of h (2p = 6): 5.933
element edges (a0): 0.0 0.1 0.3 0.8 2.0 5.0 12.0 30.0
k=0 kernel vs 1/r>, rel., other node pairs: 3.7e-13
same, both nodes inside one element: 1.615e-01
Slater integrals, Z=30, p=16: value (Eh), rel. error
  F0(1s,1s) 18.750000000 6.9e-14
  G1(1s,2p) 1.536351166 1.6e-14
  F2(2p,2p) 2.636718750 3.3e-16
  F4(3d,3d) 0.888671875 5.6e-15
absolute errors in Eh; Zn is relative to p=20
 p   N  Z=30 1s   F0 Poisson F0 sampled Zn HF
 4  27  1.66e+00  4.85e-01  1.56e+00  3.46e+00
 6  41  1.22e-03  2.96e-03  4.59e-01  4.40e-04
 8  55  9.65e-07  2.60e-05  2.65e-01  2.88e-05
10  69  1.61e-09  3.65e-08  1.72e-01  4.66e-08
12  83  1.14e-13  1.49e-11  1.20e-01  1.46e-10
14  97  1.21e-11  6.50e-13  8.91e-02  7.25e-11
sampled kernel, power of 1/p (8 to 14): 1.95
Zn HF, local power of 1/p (4 to 6): 22.1
Zn HF, local power of 1/p (8 to 10): 28.8
Zn self-consistency residual, p=20: 3.5e-11 Eh
virial ratio V/T + 2: 3.6e-12
stopped at residual 8.8e-07 Eh:
  total energy off by 7.0e-10 Eh
  kinetic energy off by -3.3e-04 Eh
change for box 30 to 40 a0: -4.5e-13 Eh
Gaussian-basis HF energy: -1777.844321 Eh
Gaussian minus FEDVR: 0.003795 Eh
Gaussian-basis 4s energy: -0.292508 Eh
a0 = 5.291772e-11 m, Eh = 27.211386 eV
Zn orbital energies (Eh), p=20:
  1s -353.304540
  2s -44.361720
  3s -5.637816
  4s -0.292507
  2p -38.924839
  3p -3.839373
  3d -0.782537
Zn HF total energy: -1777.848116 Eh
Zn HF total energy: -48377.71 eV
Zn kinetic energy: 1777.848116 Eh
success
```
